# Predicting how a metal–oxygen bond responds: the Slater–Koster s-d and p-d table

Consider a model memory oxide containing flat square layers: metal atoms at the corners of a square net, one oxygen atom at the midpoint of each edge. The net's edges run along $x$ and $y$. Hopping between the metal $d_{x^2-y^2}$ orbital and the oxygen $p_x$ orbital on an $x$ bond has the amplitude

$$t_{pd}=\frac{\sqrt3}{2}V_{pd\sigma}.$$

**The question.** If one feature of this bond is changed (its direction, an orbital, or the sign of a parameter), does the hopping grow or shrink, and by how much?

At each **Pause**, write down a sign and a rough size before reading on.

## 1. Conventions

The unit vector $u=(l,m,n)$ points from the s or p orbital to the d orbital. A matrix element is written $E(\text{first},\text{second})$, with the s or p orbital first. The orbitals are real:

- $p_a=(a\cdot\hat r)\,g(r)$, where $a$ is a unit vector;
- $d_Q=(\hat r^{T}Q\,\hat r)\,f(r)$, where $Q$ is a symmetric matrix with zero trace.

Each $r$ is measured from the orbital's own atom. All d orbitals share $f$, and all p orbitals share $g$. The three tensors needed most are:

- $xy$: $Q_{xy}=Q_{yx}=\sqrt3/2$, other entries zero;
- $x^2-y^2$: $Q=\tfrac{\sqrt3}{2}\,\mathrm{diag}(1,-1,0)$;
- $3z^2-r^2$: $Q=\mathrm{diag}(-\tfrac12,-\tfrac12,1)$.

Each has $\mathrm{Tr}\,Q^2=3/2$. Since

$$\int(\hat r^TQ\hat r)(\hat r^TQ'\hat r)\,d\Omega=\frac{8\pi}{15}\mathrm{Tr}(QQ'),$$

they have equal norms, and $\tfrac23\mathrm{Tr}(QQ')$ serves as the scalar product of two d orbitals.

The two-centre premise is that the Hamiltonian in the matrix element contains the spherical potentials of these two atoms alone. It is then unchanged by rotations about $u$ and by reflections in planes containing $u$.

## 2. Turning the orbital instead of the bond

**Pause.** An s orbital sees a d orbital along $u$. Which part of the d orbital can it couple to?

It couples to the part that is symmetric about $u$. That part has the tensor $Q_\sigma=\tfrac12(3uu^T-1)$, and its weight in $d_Q$ is

$$\tfrac23\mathrm{Tr}(QQ_\sigma)=u^TQu\equiv q .$$

Hence $E(s,d_Q)=q\,V_{sd\sigma}$. The number $q$ is the angular amplitude of the d orbital along the bond line.

For a p orbital, split $a$ into a part along $u$ and a part across it. The part along $u$ has weight $a\cdot u$ and couples to $Q_\sigma$ with strength $V_{pd\sigma}$. For a unit vector $e$ perpendicular to $u$, the matching d orbital has

$$Q_e=\tfrac{\sqrt3}{2}(ue^T+eu^T),\qquad \tfrac23\mathrm{Tr}(QQ_e)=\tfrac{2}{\sqrt3}\,u^TQe,$$

and couples to $p_e$ with strength $V_{pd\pi}$. Reflection forbids coupling between different perpendicular directions $e$. The two remaining d orbitals have two units of angular momentum about $u$, so neither s nor p couples to them. Summing over the two perpendicular directions gives

$$E(p_a,d_Q)=(a\cdot u)\,q\,V_{pd\sigma}+\frac{2}{\sqrt3}\left[a^TQu-(a\cdot u)\,q\right]V_{pd\pi}.$$

**Pause.** Try $a=\hat x$ with the $xy$ tensor. What multiplies $V_{pd\pi}$?

Here $Qu=\tfrac{\sqrt3}{2}(m,l,0)$ and $q=\sqrt3\,lm$. The bracket is $\tfrac{\sqrt3}{2}m-\sqrt3\,l^2m$, and the coefficient is $m(1-2l^2)$. The other entries follow in the same way.

| Pair | Coefficient of $V_{sd\sigma}$ |
|---|---|
| $s,\;xy$ | $\sqrt3\,lm$ |
| $s,\;x^2-y^2$ | $\tfrac{\sqrt3}{2}(l^2-m^2)$ |
| $s,\;3z^2-r^2$ | $n^2-\tfrac12(l^2+m^2)$ |

| Pair | Coefficient of $V_{pd\sigma}$ | Coefficient of $V_{pd\pi}$ |
|---|---|---|
| $x,\;xy$ | $\sqrt3\,l^2m$ | $m(1-2l^2)$ |
| $x,\;yz$ | $\sqrt3\,lmn$ | $-2lmn$ |
| $x,\;zx$ | $\sqrt3\,l^2n$ | $n(1-2l^2)$ |
| $x,\;x^2-y^2$ | $\tfrac{\sqrt3}{2}l(l^2-m^2)$ | $l(1-l^2+m^2)$ |
| $y,\;x^2-y^2$ | $\tfrac{\sqrt3}{2}m(l^2-m^2)$ | $-m(1+l^2-m^2)$ |
| $z,\;x^2-y^2$ | $\tfrac{\sqrt3}{2}n(l^2-m^2)$ | $-n(l^2-m^2)$ |
| $x,\;3z^2-r^2$ | $l[n^2-\tfrac12(l^2+m^2)]$ | $-\sqrt3\,ln^2$ |
| $y,\;3z^2-r^2$ | $m[n^2-\tfrac12(l^2+m^2)]$ | $-\sqrt3\,mn^2$ |
| $z,\;3z^2-r^2$ | $n[n^2-\tfrac12(l^2+m^2)]$ | $\sqrt3\,n(l^2+m^2)$ |

Entries not listed for $xy$, $yz$ and $zx$ follow by permuting the axis labels and the cosines together.

## 3. The starting point

Put the oxygen to the left of the metal, so that $u=(1,0,0)$. The row $x,\;x^2-y^2$ returns $t_0=\tfrac{\sqrt3}{2}V_{pd\sigma}$.

For numbers, take the assumed model parameters $V_{pd\sigma}=$ −1.6 eV and $V_{pd\pi}=$ 0.7 eV. Their ratio is $\rho=V_{pd\pi}/V_{pd\sigma}=$ −0.438, and $t_0=$ −1.39 eV. The bond length stays fixed throughout, so both parameters keep their values while the direction changes. "Shrinks" and "grows" refer to the magnitude.

## 4. Change one: put the oxygen on the other side

**Pause.** The oxygen moves from the left of the metal to the right. Its $p_x$ orbital keeps its orientation. What happens to the hopping? What would happen if the oxygen orbital were s?

**Reasoning.** The d orbital has the same sign on both sides. The p orbital now turns its negative lobe towards the metal. The p-d hopping should change sign and keep its size; the s-d hopping should not change.

**Calculation.** Replacing $u$ by $-u$ reverses every p-d entry, because each is odd in the cosines. Each s-d entry is even. For $p_x$ the result is $-t_0$.

## 5. Change two: exchange the d orbital

**Pause.** Keep the flat bond, but replace $d_{x^2-y^2}$ by $d_{3z^2-r^2}$. Predict the sign and the ratio to $t_0$.

**Reasoning.** The bond now meets the ring of $3z^2-r^2$, which is negative. The angular amplitude along $x$ is $-\tfrac12$ instead of $\tfrac{\sqrt3}{2}$. The hopping should reverse its sign and shrink.

**Calculation.** With $l=1$, the table gives $E(x,3z^2-r^2)=-\tfrac12V_{pd\sigma}$. The ratio to $t_0$ is $-1/\sqrt3=$ −0.577.

## 6. Change three: buckle the layer

Lower the oxygen beneath the metal plane so that the bond makes an angle $\theta$ with the plane: $u=(\cos\theta,0,\sin\theta)$. Take $\theta=$ 10°.

**Pause.** Does the $p_x$ hopping respond in first or second order in $\theta$? Does the π part help or hurt?

**Reasoning.** Lowering and raising the oxygen are mirror images, and neither $p_x$ nor $d_{x^2-y^2}$ changes sign under that mirror. The response must be even in $\theta$.

Now count the σ losses. The p orbital contributes a factor $\cos\theta$, and the d amplitude along the bond contributes $\cos^2\theta$. Three cosines cost $\tfrac32\theta^2$. The π path needs a perpendicular piece from each orbital, and each piece is proportional to $\theta$. It enters in second order as well, with the sign of $V_{pd\pi}$. As $\rho$ is negative here, it opposes the σ part and deepens the loss.

**Calculation.** The table gives

$$t(\theta)=\tfrac{\sqrt3}{2}\cos^3\theta\,V_{pd\sigma}+\cos\theta\sin^2\theta\,V_{pd\pi},$$

$$\frac{t(\theta)}{t_0}=1-\left(\frac32-\frac{2\rho}{\sqrt3}\right)\theta^2+\dots$$

The second-order estimate of the ratio is 0.939; the full expression gives 0.940. The hopping shrinks by 6.0 %.

**Pause.** In the flat layer $p_z$ does not couple to $d_{x^2-y^2}$. How does this zero respond?

**Reasoning.** The mirror reverses $p_z$, so its coupling must be odd in $\theta$. A first-order response is therefore allowed.

**Calculation.**

$$E(z,x^2-y^2)=\sin\theta\cos^2\theta\left(\tfrac{\sqrt3}{2}V_{pd\sigma}-V_{pd\pi}\right).$$

This is 0.253 times $t_0$. The new coupling exceeds the amount lost by $p_x$, which is 0.0599 times $t_0$.

## 7. Change four: push the oxygen sideways

Return to the flat layer. Swing the oxygen within the plane about the metal through the same angle, now called $\varphi$, so that $u=(\cos\varphi,\sin\varphi,0)$. The p and d orbitals keep their axes.

**Pause.** Is the $p_x$ hopping hurt more or less than by buckling?

**Reasoning.** Within the plane the d amplitude along the bond is $\tfrac{\sqrt3}{2}\cos2\varphi$, which heads for a node at one eighth of a turn. It costs $2\varphi^2$, whereas buckling cost the d factor $\theta^2$. The p factor costs $\tfrac12\varphi^2$, as before. The σ loss rises from $\tfrac32$ to $\tfrac52$ times the squared angle. The perpendicular piece of the d orbital is $\sin2\varphi$ instead of $\sin\theta\cos\theta$ in magnitude, so the π part doubles too. With negative $\rho$ both changes point the same way: the sideways push hurts more.

**Calculation.** From the table,

$$t(\varphi)=\tfrac{\sqrt3}{2}\cos\varphi\cos2\varphi\,V_{pd\sigma}+2\cos\varphi\sin^2\varphi\,V_{pd\pi},$$

$$\frac{t(\varphi)}{t_0}=1-\left(\frac52-\frac{4\rho}{\sqrt3}\right)\varphi^2+\dots$$

The estimate is 0.893, and the full ratio is 0.895. The loss is 10 %, compared with 6.0 % for buckling.

The two second-order coefficients differ by $1-2\rho/\sqrt3$. For small angles, the sideways push therefore costs more whenever $\rho<\sqrt3/2$.

## 8. Change five: reverse the sign of the π parameter

Go back to the buckled bond at $\theta=$ 10°. Replace $V_{pd\pi}$ by $-V_{pd\pi}$ and leave $V_{pd\sigma}$ alone.

**Pause.** Does the $p_x$ hopping grow or shrink? What would the same reversal do in the flat layer?

**Reasoning.** The π path now adds to the σ path, so the buckled hopping should grow. In the flat layer $p_x$ has no component across the bond, so nothing should happen there.

**Calculation.** The ratio $t(\theta)/t_0$ rises from 0.940 to 0.970. The increase is $-2\cos\theta\sin^2\theta\,(2\rho/\sqrt3)$, which is positive for negative $\rho$ and vanishes at $\theta=0$.

## 9. Change six: follow the buckling into a band

A Bloch state collects the hoppings from all neighbours. Keep $d_{x^2-y^2}$ on the metal and the p orbitals on the oxygens, with no direct oxygen–oxygen hopping. Set the p level to zero and the d level to an assumed $\Delta=$ 2 eV. All oxygens are lowered through the same bond angle $\theta$, and $\Delta$ stays fixed. With metal–metal distance $a$, consider the zone corner $k=(\pi/a,\pi/a)$.

Give each hopping the phase $e^{ik\cdot(r_d-r_p)}$. The two metals next to an oxygen on an $x$ bond contribute hoppings $t$ and $-t$ to $p_x$, by change one. Their sum is

$$t\,e^{ik_xa/2}-t\,e^{-ik_xa/2}=2it\sin(k_xa/2),$$

which has magnitude $2|t|$ at the corner. The $p_z$ hoppings have equal signs on both sides, giving a factor $2\cos(k_xa/2)=0$. The $y$ bonds behave likewise, with $p_y$ in place of $p_x$ and an overall minus sign. The remaining in-plane p orbital on each oxygen has zero hopping to $d_{x^2-y^2}$.

The d state therefore couples to one combination of $p_x$ and $p_y$ with squared strength $4t^2+4t^2=8t^2$. The energies obey $E(E-\Delta)=8t^2$, and the upper one is

$$E_+=\frac{\Delta}{2}+\sqrt{\frac{\Delta^2}{4}+8t^2}.$$

**Pause.** Buckle the layer. Which way does $E_+$ move, and roughly how far?

**Reasoning.** Coupling pushes the upper level up. Buckling weakens $t$, so the level should sink. For a small change $\delta t$,

$$\delta E_+\approx\frac{8t_0^2}{\sqrt{\Delta^2/4+8t_0^2}}\,\frac{\delta t}{t_0}.$$

Inserting the second-order loss from change three predicts a shift of −0.232 eV.

**Calculation.** The flat layer has $E_+=$ 5.04 eV and the buckled layer 4.82 eV. The shift is −0.227 eV: downward, as predicted.

**Pause.** In the flat layer, replace the oxygen p orbitals by s orbitals. Where is the d level at the zone corner?

The s-d hoppings have equal signs on opposite sides of an oxygen. Their sum carries the factor $2\cos(k_xa/2)$ or $2\cos(k_ya/2)$, and both vanish. The d level stays at $\Delta$. The parity found in change one decides whether the neighbours reinforce or cancel.

## 10. Check your predictions

The ratios below use the model parameters and the angle 10°.

| Change to the $p_x$–$d_{x^2-y^2}$ bond | Deciding argument | Hopping divided by $t_0$ |
|---|---|---|
| Oxygen on the other side | p is odd, d is even | $-1$ |
| $d_{3z^2-r^2}$ instead | Negative ring meets the bond | −0.577 |
| Buckling | Three cosines, opposing π path | 0.940 |
| Sideways push | Approach to a d node, doubled π path | 0.895 |
| Buckling with reversed $V_{pd\pi}$ | π path now assists | 0.970 |

For a new direction or orbital, ask three questions in order. What is the d amplitude $q$ along the bond? How much of the p orbital points along the bond? Do both orbitals have matching pieces across it? The first two answers fix the σ term, and the third fixes the π term.